# Spinodal dewetting wavelength of a 5 nm liquid metal film: verification in Python

```python
# Result under test: the fastest-growing ripple of an unstable liquid film has
#   wavelength = 4 pi^(3/2) h^2 sqrt(gamma/A)
# h: film thickness, gamma: surface tension, A > 0: destabilising Hamaker
# constant, energy per area phi(h) = -A/(12 pi h^2). SI units inside.
# eta: viscosity, rho: density, q: ripple wave number, slip: slip length,
# gamma_T: d(gamma)/dT, G: temperature change per thickness change at a ripple.
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import minimize_scalar

pi = np.pi
h0, gamma0, A0 = 5e-9, 1.0, 1e-18
eta0, rho0, temperature = 4e-3, 9300.0, 1300.0
gamma_T = -2e-4
melt_time = 20e-9


def curvature(h, A):
    return -A / (2 * pi * h**4)


def wavelength_formula(h, gamma, A):
    return 4 * pi**1.5 * h**2 * np.sqrt(gamma / A)


def rate_formula(h, gamma, A, eta):
    return A**2 / (48 * pi**2 * eta * gamma * h**5)


# --- van der Waals energy from the sum of 1/r^6 attractions -------------
def half_space_sum(distance):
    # integral of 1/r^6 over a half-space, lengths in nm
    value, _ = dblquad(
        lambda r, z: 2 * pi * r / (r * r + (distance + z)**2)**3,
        0, np.inf, 0, np.inf, epsabs=1e-12, epsrel=1e-9)
    return value


h_nm = h0 * 1e9
slope_sum = A0 / pi**2 * half_space_sum(h_nm) * 1e27
slope_phi = A0 / (6 * pi * h0**3)
assert abs(slope_sum / slope_phi - 1) < 1e-5
step = 0.05
second_sum = A0 / pi**2 * 1e36 * (
    half_space_sum(h_nm + step) - half_space_sum(h_nm - step)) / (2 * step)
assert abs(second_sum / curvature(h0, A0) - 1) < 2e-3  # difference error
# energy gained on thinning from infinity, by integrating the slope
energy, _ = quad(lambda s: -A0 * 1e18 / (6 * pi * s**3), h_nm, np.inf)
assert abs(energy / (-A0 / (12 * pi * h0**2)) - 1) < 1e-8

# --- growth rate from the full linearised flow equations ----------------
DEGREE = 10
nodes = (np.polynomial.legendre.leggauss(DEGREE - 3)[0] + 1) / 2


def row(z, order):
    # derivative of the given order of the powers z^0 ... z^DEGREE
    return np.array([factorial(j) / factorial(j - order) * z**(j - order)
                     if j >= order else 0.0 for j in range(DEGREE + 1)])


at_nodes = [np.array([row(z, m) for z in nodes]) for m in range(5)]
at_wall = [row(0.0, m) for m in range(4)]
at_top = [row(1.0, m) for m in range(4)]


def full_rate(q, h, gamma, A, eta, rho, slip=0.0, G=0.0):
    # vertical velocity as a polynomial in z/h, for a unit ripple height;
    # inertia depends on the rate itself and is iterated
    k2 = (q * h)**2
    stiffness = gamma * q**2 + curvature(h, A)
    rate = 0.0
    for _ in range(8):
        inertia = rho * rate * h**2 / eta
        bulk = (at_nodes[4] - 2 * k2 * at_nodes[2] + k2**2 * at_nodes[0]
                - inertia * (at_nodes[2] - k2 * at_nodes[0]))
        matrix = np.vstack([
            bulk,
            at_wall[0],
            at_wall[1] - slip / h * at_wall[2],
            at_top[2] + k2 * at_top[0],
            at_top[3] - (3 * k2 + inertia) * at_top[1]])
        right = np.zeros(DEGREE + 1)
        right[-2] = k2 * gamma_T * G / eta
        right[-1] = k2 * h * stiffness / eta
        rate = at_top[0] @ np.linalg.solve(matrix, right)
    return rate


def full_peak(h, gamma, A, eta, rho, **extra):
    found = minimize_scalar(
        lambda s: -full_rate(10**s, h, gamma, A, eta, rho, **extra),
        bounds=(6.0, 7.8), method="bounded", options={"xatol": 1e-7})
    return 2 * pi / 10**found.x, -found.fun


for case in [(h0, gamma0, A0, eta0), (10e-9, 1.0, 1e-18, 4e-3),
             (4e-9, 0.6, 3e-19, 2e-3), (6e-9, 1.8, 8e-19, 5e-3)]:
    lam, rate = full_peak(*case, rho0)
    assert abs(lam / wavelength_formula(*case[:3]) - 1) < 0.01
    assert abs(rate / rate_formula(*case) - 1) < 0.02

base = (h0, gamma0, A0, eta0, rho0)
lam_m = wavelength_formula(h0, gamma0, A0)
rate_m = rate_formula(h0, gamma0, A0, eta0)
tau = 1 / rate_m
q_m = 2 * pi / lam_m
phi2 = curvature(h0, A0)
q_c = np.sqrt(-phi2 / gamma0)
lam_full, rate_full = full_peak(*base)
lam_still, rate_still = full_peak(h0, gamma0, A0, eta0, 0.0)
assert full_rate(0.99 * q_c, *base) > 0 > full_rate(1.01 * q_c, *base)
assert abs(rate_full / rate_still - 1) < 1e-3  # inertia is unimportant

# wall slip speeds growth but leaves the wavelength
slip0 = 5e-9
lam_slip, rate_slip = full_peak(*base, slip=slip0)
assert abs(lam_slip / lam_m - 1) < 0.015
assert abs(rate_slip / rate_m / (1 + 3 * slip0 / h0) - 1) < 0.03


# temperature that follows thickness, for a constant G (the same at every q)
# and no wall slip
def thermal_wavelength(G):
    drive = -phi2 + 3 * gamma_T * G / (2 * h0)
    return 2 * pi * np.sqrt(2 * gamma0 / drive)


G_unit = 1e9  # 1 K/nm
for G in (G_unit, -G_unit):
    assert abs(full_peak(*base, G=G)[0] / thermal_wavelength(G) - 1) < 0.01
G_stop = 2 * h0 * (-phi2) / (3 * abs(gamma_T))
trial = np.linspace(0.02, 1.5, 60) * q_c
assert max(full_rate(q, *base, G=1.05 * G_stop) for q in trial) < 0
assert max(full_rate(q, *base, G=0.95 * G_stop) for q in trial) > 0


# --- nonlinear film equation, thickness in nm and time in microseconds --
def film_speed(length, count):
    wave = 2 * pi * np.fft.rfftfreq(count, length / count)
    first = 1j * wave
    first[-1] = 0.0

    def derivative(values, factor):
        return np.fft.irfft(factor * np.fft.rfft(values), count)

    def speed(t, y):
        h = y * 1e-9
        pressure = (-gamma0 * derivative(h, -wave**2)
                    + A0 / (6 * pi * h**3))
        flow = h**3 / (3 * eta0) * derivative(pressure, first)
        return derivative(flow, first) * 1e3
    return speed


# many equal small ripples: which one grows fastest?
length, count = 6e-6, 128
x = np.arange(count) * length / count
rng = np.random.default_rng(4)
modes = np.arange(1, 21)
start = np.full(count, h_nm)
for n in modes:
    start += 1e-4 * np.cos(2 * pi * n * x / length + rng.uniform(0, 2 * pi))
t_end = 3 * tau * 1e6
run = solve_ivp(film_speed(length, count), (0, t_end), start,
                method="BDF", rtol=1e-9, atol=1e-9)
assert run.success
gain = np.log(np.abs(np.fft.rfft(run.y[:, -1]))[modes]
              / np.abs(np.fft.rfft(start))[modes]) / t_end
best = int(np.argmax(gain))
assert 0 < best < len(modes) - 1
left, mid, right = gain[best - 1:best + 2]
n_peak = modes[best] + 0.5 * (left - right) / (left - 2 * mid + right)
lam_sim = length / n_peak
assert abs(lam_sim / lam_m - 1) < 0.02
assert abs(mid * 1e6 / rate_m - 1) < 0.02

# thinning from a ripple of thermal size, up to 2 nm remaining thickness
seed = np.sqrt(const.k * temperature / gamma0)
count = 96
x = np.arange(count) * lam_m / count
start = h_nm + seed * 1e9 * np.cos(2 * pi * x / lam_m)


def thin_enough(t, y):
    return y.min() - 2.0


thin_enough.terminal = True
run = solve_ivp(film_speed(lam_m, count), (0, 10 * tau * 1e6), start,
                method="BDF", rtol=1e-7, atol=1e-8, events=thin_enough)
assert run.status == 1
t_thin = run.t_events[0][0] * 1e-6
t_linear = tau * np.log(h0 / seed)
assert 0.4 * t_linear < t_thin < t_linear

# --- sizes of neglected effects -----------------------------------------
inertia_ratio = rho0 * rate_m * h0**2 / eta0
gravity_ratio = rho0 * const.g / (-phi2)
photon = 10.0  # eV, rough energy scale of the metal's electronic response
retardation = 2 * h0 * photon * const.e / (const.hbar * const.c)
assert inertia_ratio < 1e-3 and gravity_ratio < 1e-6

print(f"film thickness: {h0*1e9:.1f} nm")
print(f"surface tension: {gamma0:.2f} J/m^2")
print(f"Hamaker constant magnitude: {A0:.1e} J")
print(f"viscosity (rough): {eta0*1e3:.1f} mPa s")
print(f"density (rough): {rho0:.0f} kg/m^3")
print(f"temperature (rough): {temperature:.0f} K")
print(f"d(gamma)/dT (rough): {gamma_T*1e3:.2f} mN/(m K)")
print(f"melt time per pulse (rough): {melt_time*1e9:.0f} ns")
print(f"phi'': {phi2:.4e} J/m^4")
print(f"fastest wave number q_m: {q_m*1e-6:.3f} 1/um")
print(f"fastest wavelength, formula: {lam_m*1e6:.4f} um")
print(f"the same in nm: {lam_m*1e9:.1f} nm")
print(f"cutoff wavelength: {2*pi/q_c*1e6:.4f} um")
print(f"fastest wavelength, full flow: {lam_full*1e6:.4f} um")
print(f"fastest wavelength, film simulation: {lam_sim*1e6:.4f} um")
print(f"growth rate, formula: {rate_m:.4e} 1/s")
print(f"growth rate, full flow: {rate_full:.4e} 1/s")
print(f"growth time: {tau*1e6:.3f} us")
print(f"slip length in slip test: {slip0*1e9:.1f} nm")
print(f"wavelength with slip, full flow: {lam_slip*1e6:.4f} um")
print(f"rate with slip / rate without: {rate_slip/rate_full:.3f}")
print(f"thermal seed height: {seed*1e9:.3f} nm")
print(f"linear estimate of rupture time: {t_linear*1e6:.2f} us")
print(f"simulated time to 2 nm thickness: {t_thin*1e6:.2f} us")
print(f"pulses for that melt time: {t_thin/melt_time:.0f}")
print(f"q_m h: {q_m*h0:.4f}")
print(f"inertia / viscosity: {inertia_ratio:.2e}")
print(f"gravity / van der Waals: {gravity_ratio:.2e}")
print(f"constant G that stops dewetting, no slip: {G_stop*1e-9:.2f} K/nm")
print(f"wavelength at G=+1 K/nm: {thermal_wavelength(G_unit)*1e6:.3f} um")
print(f"wavelength at G=-1 K/nm: {thermal_wavelength(-G_unit)*1e6:.3f} um")
print(f"response energy for retardation (rough): {photon:.0f} eV")
print(f"retardation phase 2 h omega/c: {retardation:.2f} rad")
half_A = wavelength_formula(h0, gamma0, A0 / 2)
print(f"wavelength with A halved: {half_A*1e6:.3f} um")
thick = wavelength_formula(1.1 * h0, gamma0, A0)
print(f"wavelength with h 10 percent larger: {thick*1e6:.3f} um")
print("no test failed")
```

Running it gives:

```
film thickness: 5.0 nm
surface tension: 1.00 J/m^2
Hamaker constant magnitude: 1.0e-18 J
viscosity (rough): 4.0 mPa s
density (rough): 9300 kg/m^3
temperature (rough): 1300 K
d(gamma)/dT (rough): -0.20 mN/(m K)
melt time per pulse (rough): 20 ns
phi'': -2.5465e+14 J/m^4
fastest wave number q_m: 11.284 1/um
fastest wavelength, formula: 0.5568 um
the same in nm: 556.8 nm
cutoff wavelength: 0.3937 um
fastest wavelength, full flow: 0.5576 um
fastest wavelength, film simulation: 0.5588 um
growth rate, formula: 1.6887e+05 1/s
growth rate, full flow: 1.6791e+05 1/s
growth time: 5.922 us
slip length in slip test: 5.0 nm
wavelength with slip, full flow: 0.5593 um
rate with slip / rate without: 3.951
thermal seed height: 0.134 nm
linear estimate of rupture time: 21.43 us
simulated time to 2 nm thickness: 13.58 us
pulses for that melt time: 679
q_m h: 0.0564
inertia / viscosity: 9.82e-06
gravity / van der Waals: 3.58e-10
constant G that stops dewetting, no slip: 4.24 K/nm
wavelength at G=+1 K/nm: 0.637 um
wavelength at G=-1 K/nm: 0.501 um
response energy for retardation (rough): 10 eV
retardation phase 2 h omega/c: 0.51 rad
wavelength with A halved: 0.787 um
wavelength with h 10 percent larger: 0.674 um
no test failed
```
